# Optimal precursor exposure for the fastest atomic layer deposition: test program

```python
# Result under test: if the growth per cycle is G(t) = Gs*(1 - exp(-k*t)) and a
# cycle lasts t + P, the growth rate G/(t + P) is largest where
#     exp(k*t) = 1 + k*(t + P).
# t: precursor exposure (s), P: fixed rest of the cycle (s), k: saturation
# rate (1/s), Gs: saturated growth per cycle (nm), x = k*t, q = k*P.
# Example: TiN from TiCl4 and NH3 with rough typical process parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def scaled_root(q):
    """Positive root x of exp(x) - 1 - x = q."""
    return brentq(lambda x: np.expm1(x) - x - q, 0.0, np.sqrt(2*q) + 1e-6,
                  xtol=1e-14, rtol=1e-14)


def best_exposure(growth, overhead, t_max):
    """Direct numerical maximisation of growth(t)/(t + overhead)."""
    found = minimize_scalar(lambda t: -growth(t)/(t + overhead),
                            bounds=(0.0, t_max), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, -found.fun


# ---- inputs of the example ----
temperature = 673.0            # K
p_torr = 0.010                 # TiCl4 partial pressure, Torr
reaction_prob = 1.0e-3         # on an empty site, chosen effective value
Gs = 0.040                     # nm per cycle
lattice = 0.424                # nm, rocksalt TiN, four Ti per cubic cell
P = 3.0                        # s
purge = 1.0                    # s, first purge, part of P
wafer_diameter = 0.300         # m
flow_slm = 1.0                 # carrier gas, standard litres per minute
total_torr = 2.0               # reactor pressure, Torr
volume = 1.0e-3                # reactor gas volume, m^3
slow_fraction, slow_factor = 0.15, 0.10
film = 10.0                    # nm

# ---- saturation rate from kinetic theory ----
mass = (47.867 + 4*35.45)*const.atomic_mass
kT = const.k*temperature
pressure = p_torr*const.torr
flux = pressure/np.sqrt(2*np.pi*mass*kT)
half_maxwell = quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi), 0, 12)[0]
assert abs(pressure/kT*np.sqrt(kT/mass)*half_maxwell/flux - 1) < 1e-8
site_density = Gs*4/lattice**3*1e18          # Ti per m^2 per cycle
k = reaction_prob*flux/site_density


def growth(t):
    return -Gs*np.expm1(-k*t)


# exponential saturation from the adsorption rate equation
times = np.linspace(0, 1.5, 16)
sol = solve_ivp(lambda t, y: reaction_prob*flux*(1 - y)/site_density,
                (0, 1.5), [0.0], t_eval=times, rtol=1e-10, atol=1e-12)
assert np.max(np.abs(Gs*sol.y[0] - growth(times))) < 1e-8*Gs

# ---- optimum condition against direct maximisation ----
for kk, PP in [(k, P), (0.5, 0.2), (20.0, 5.0), (1.0, 1.0), (3.0, 0.05)]:
    x = scaled_root(kk*PP)
    t_num, r_num = best_exposure(lambda t: -np.expm1(-kk*t), PP, 20/kk)
    assert abs(kk*t_num - x) < 1e-5*max(1, x)
    assert abs(r_num/(kk*np.exp(-x)) - 1) < 1e-9
    closed = -1 - kk*PP - lambertw(-np.exp(-1 - kk*PP), -1).real
    assert abs(closed - x) < 1e-8
    # one maximum only: the rate rises before it and falls after it
    before = np.linspace(0, x/kk, 400)
    after = np.linspace(x/kk, 20/kk, 400)
    assert np.all(np.diff(-np.expm1(-kk*before)/(before + PP)) > 0)
    assert np.all(np.diff(-np.expm1(-kk*after)/(after + PP)) < 0)

# without overhead the rate only falls with t, from the limit k*Gs
grid = np.linspace(1e-6, 3, 500)
assert np.all(np.diff(growth(grid)/grid) < 0)
assert abs(growth(1e-6)/1e-6/(k*Gs) - 1) < 1e-5

# ---- limits of small and large overhead ----


def small_q(q):
    s = np.sqrt(2*q)
    return s - s**2/6 + s**3/36


def large_q(q):
    return np.log(1 + q + np.log(1 + q))


err = [abs(scaled_root(s*s/2) - small_q(s*s/2)) for s in (0.1, 0.2)]
assert 14 < err[1]/err[0] < 18               # remainder is of fourth order
for q in (100.0, 1000.0):
    remainder = scaled_root(q) - large_q(q)
    assert abs(remainder*(1 + q)**2/np.log(1 + q) - 1) < 0.1

# ---- example at the optimum ----
x_opt = scaled_root(k*P)
t_opt = x_opt/k
rate_opt = growth(t_opt)/(t_opt + P)
coverage = growth(t_opt)/Gs
assert abs(coverage - k*(t_opt + P)/(1 + k*(t_opt + P))) < 1e-10

h = 1e-3
slope_P = (scaled_root(k*(P + h)) - scaled_root(k*(P - h)))/(2*h*k)
assert abs(slope_P*np.expm1(x_opt) - 1) < 1e-5

r_plus, r_minus = [growth(t_opt + d)/(t_opt + d + P) for d in (h, -h)]
curvature = (r_plus - 2*rate_opt + r_minus)/h**2/rate_opt
assert abs(curvature/(-k/(t_opt + P)) - 1) < 1e-4
timing_error = 0.1                           # s
loss_formula = k*timing_error**2/(2*(t_opt + P))
loss_late = 1 - growth(t_opt + timing_error)/(t_opt + timing_error + P)/rate_opt
loss_early = 1 - growth(t_opt - timing_error)/(t_opt - timing_error + P)/rate_opt

sens = x_opt/np.expm1(x_opt)
e = 1e-4
sens_num = (np.log(-np.expm1(-k*(1 + e)*t_opt))
            - np.log(-np.expm1(-k*(1 - e)*t_opt)))/(2*e)
assert abs(sens_num/sens - 1) < 1e-5

t99 = -np.log(0.01)/k
rate99 = growth(t99)/(t99 + P)
sens99 = k*t99/np.expm1(k*t99)
cycles_opt = int(np.ceil(film/growth(t_opt)))
cycles99 = int(np.ceil(film/growth(t99)))

# ---- neglected effect: some sites react slowly ----


def growth_slow(t):
    return ((1 - slow_fraction)*growth(t)
            - slow_fraction*Gs*np.expm1(-slow_factor*k*t))


t_slow, r_slow = best_exposure(growth_slow, P, 20/k)
loss_slow = 1 - growth_slow(t_opt)/(t_opt + P)/r_slow

# ---- neglected effect: the wafer depletes the gas ----
area = np.pi*wafer_diameter**2/4
mean_speed = np.sqrt(8*kT/(np.pi*mass))
uptake_speed = reaction_prob*mean_speed/4*area            # m^3/s
gas_flow = (flow_slm*1e-3/60*const.atm/(total_torr*const.torr)
            * temperature/273.15)                         # m^3/s
beta = uptake_speed/gas_flow
residence = volume/gas_flow


def growth_depleted(t):
    """Coverage after pulse and complete purge, from the gas balance."""
    return Gs*brentq(lambda c: -np.log1p(-c) + beta*c - k*t, 0.0, 1 - 1e-14,
                     xtol=1e-14)


def pulse_and_purge(t_pulse):
    """Time-dependent gas density (relative to the feed) and coverage."""
    state = [0.0, 0.0]
    for feed, duration in ((1.0, t_pulse), (0.0, purge)):
        def rhs(t, y, feed=feed):
            gas, cov = y
            return [(gas_flow*(feed - gas)
                     - uptake_speed*(1 - cov)*gas)/volume,
                    k*gas*(1 - cov)]
        state = solve_ivp(rhs, (0, duration), state, rtol=1e-9,
                          atol=1e-12).y[:, -1]
    return state


for t_pulse in (0.2, t_opt, 1.0):
    assert abs(pulse_and_purge(t_pulse)[1]
               - growth_depleted(t_pulse)/Gs) < 1e-5
gas_left = pulse_and_purge(t_opt)[0]
t_dep, r_dep = best_exposure(growth_depleted, P, 15/k)
loss_dep = 1 - growth_depleted(t_opt)/(t_opt + P)/r_dep

# ---- neglected effect: pressure drop in narrow holes ----


def bottom_ratio(aspect):
    return 1/np.cosh(np.sqrt(3*reaction_prob)*aspect)


def bottom_ratio_numeric(aspect, n=800, d=100e-9):
    """Finite differences: Knudsen diffusion along a hole with wall loss."""
    step = aspect*d/n
    diffusion = d*mean_speed/3*np.pi*d**2/4
    wall_loss = np.pi*d*reaction_prob*mean_speed/4
    ratio = wall_loss*step**2/diffusion
    matrix = (np.diag(np.full(n, 2 + ratio)) - np.diag(np.ones(n - 1), 1)
              - np.diag(np.ones(n - 1), -1))
    matrix[-1, -2] = -2.0                    # no flux through the bottom
    rhs = np.zeros(n)
    rhs[0] = 1.0                             # density at the mouth
    return np.linalg.solve(matrix, rhs)[-1]


for aspect in (10, 30):
    assert abs(bottom_ratio_numeric(aspect)/bottom_ratio(aspect) - 1) < 1e-4

# ---- output ----
print(f"temperature: {temperature:.0f} K")
print(f"TiCl4 partial pressure: {p_torr*1e3:.0f} mTorr")
print(f"reaction probability on empty site: {reaction_prob:.1e}")
print(f"saturated growth per cycle Gs: {Gs:.3f} nm")
print(f"TiN lattice constant: {lattice:.3f} nm")
print(f"fixed overhead P: {P:.1f} s")
print(f"TiCl4 molecular mass: {mass/const.atomic_mass:.2f} u")
print(f"TiCl4 flux: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"Ti retained per saturated cycle: {site_density*1e-4:.3e} cm^-2")
print(f"saturation rate k: {k:.3f} s^-1")
print(f"q = kP: {k*P:.3f}")
print(f"optimal x = kt: {x_opt:.4f}")
print(f"left side exp(kt): {np.exp(x_opt):.3f}")
print(f"right side 1+k(t+P): {1 + k*(t_opt + P):.3f}")
print(f"large-q estimate of x: {large_q(k*P):.4f}")
print(f"optimal exposure t: {t_opt:.4f} s")
print(f"cycle time at optimum: {t_opt + P:.4f} s")
print(f"coverage at optimum: {100*coverage:.2f} %")
print(f"growth per cycle at optimum: {growth(t_opt):.5f} nm")
print(f"maximum growth rate: {rate_opt:.6f} nm/s = {60*rate_opt:.4f} nm/min")
print(f"dt/dP at optimum: {slope_P:.4f}")
for PP in (1.0, 10.0):
    print(f"optimal exposure for P = {PP:.0f} s: {scaled_root(k*PP)/k:.4f} s")
print(f"timing error considered: {timing_error:.1f} s")
print(f"rate loss, quadratic formula: {100*loss_formula:.3f} %")
print(f"rate loss, exposure too long: {100*loss_late:.3f} %")
print(f"rate loss, exposure too short: {100*loss_early:.3f} %")
print(f"dlnG/dlnk at optimum: {sens:.4f}")
print(f"exposure for 99 % coverage: {t99:.4f} s")
print(f"growth rate at 99 % coverage: {60*rate99:.4f} nm/min")
print(f"rate loss at 99 % coverage: {100*(1 - rate99/rate_opt):.2f} %")
print(f"dlnG/dlnk at 99 % coverage: {sens99:.4f}")
print(f"cycles for {film:.0f} nm, optimum: {cycles_opt}")
print(f"time for {film:.0f} nm, optimum: {cycles_opt*(t_opt + P):.0f} s")
print(f"cycles for {film:.0f} nm, 99 % dose: {cycles99}")
print(f"time for {film:.0f} nm, 99 % dose: {cycles99*(t99 + P):.0f} s")
print(f"slow sites: {100*slow_fraction:.0f} % at {slow_factor:.2f} k")
print(f"slow sites, optimal exposure: {t_slow:.4f} s")
print(f"slow sites, maximum rate: {60*r_slow:.4f} nm/min")
print(f"slow sites, rate loss if simple t kept: {100*loss_slow:.2f} %")
print(f"wafer diameter: {wafer_diameter*1e3:.0f} mm")
print(f"carrier flow: {flow_slm:.1f} slm; pressure: {total_torr:.1f} Torr")
print(f"wafer uptake speed: {uptake_speed*1e3:.2f} L/s")
print(f"volumetric gas flow: {gas_flow*1e3:.2f} L/s")
print(f"depletion ratio beta: {beta:.3f}")
print(f"reactor volume: {volume*1e3:.1f} L; first purge: {purge:.1f} s")
print(f"gas residence time: {residence:.4f} s")
print(f"precursor left after purge, relative to feed: {gas_left:.1e}")
print(f"depletion, optimal exposure: {t_dep:.4f} s")
print(f"depletion, maximum rate: {60*r_dep:.4f} nm/min")
print(f"depletion, rate loss if simple t kept: {100*loss_dep:.3f} %")
for aspect in (10, 30):
    print(f"hole {aspect}:1, initial bottom/mouth pressure: "
          f"{bottom_ratio(aspect):.3f}")
print("tests ok")
```

Running it gives:

```
temperature: 673 K
TiCl4 partial pressure: 10 mTorr
reaction probability on empty site: 1.0e-03
saturated growth per cycle Gs: 0.040 nm
TiN lattice constant: 0.424 nm
fixed overhead P: 3.0 s
TiCl4 molecular mass: 189.67 u
TiCl4 flux: 9.832e+17 cm^-2 s^-1
Ti retained per saturated cycle: 2.099e+14 cm^-2
saturation rate k: 4.684 s^-1
q = kP: 14.052
optimal x = kt: 2.8870
left side exp(kt): 17.939
right side 1+k(t+P): 17.939
large-q estimate of x: 2.8772
optimal exposure t: 0.6163 s
cycle time at optimum: 3.6163 s
coverage at optimum: 94.43 %
growth per cycle at optimum: 0.03777 nm
maximum growth rate: 0.010444 nm/s = 0.6267 nm/min
dt/dP at optimum: 0.0590
optimal exposure for P = 1 s: 0.4366 s
optimal exposure for P = 10 s: 0.8427 s
timing error considered: 0.1 s
rate loss, quadratic formula: 0.648 %
rate loss, exposure too long: 0.542 %
rate loss, exposure too short: 0.783 %
dlnG/dlnk at optimum: 0.1704
exposure for 99 % coverage: 0.9832 s
growth rate at 99 % coverage: 0.5965 nm/min
rate loss at 99 % coverage: 4.81 %
dlnG/dlnk at 99 % coverage: 0.0465
cycles for 10 nm, optimum: 265
time for 10 nm, optimum: 958 s
cycles for 10 nm, 99 % dose: 253
time for 10 nm, 99 % dose: 1008 s
slow sites: 15 % at 0.10 k
slow sites, optimal exposure: 0.6599 s
slow sites, maximum rate: 0.5582 nm/min
slow sites, rate loss if simple t kept: 0.11 %
wafer diameter: 300 mm
carrier flow: 1.0 slm; pressure: 2.0 Torr
wafer uptake speed: 4.84 L/s
volumetric gas flow: 15.60 L/s
depletion ratio beta: 0.310
reactor volume: 1.0 L; first purge: 1.0 s
gas residence time: 0.0641 s
precursor left after purge, relative to feed: 1.1e-07
depletion, optimal exposure: 0.6789 s
depletion, maximum rate: 0.6160 nm/min
depletion, rate loss if simple t kept: 0.269 %
hole 10:1, initial bottom/mouth pressure: 0.867
hole 30:1, initial bottom/mouth pressure: 0.373
tests ok
```
